# When Lower Edge Energy Makes Wurtzite Nucleate First in Nanowires

## Two supersaturations, two answers

In the example used throughout this appendix, a wurtzite layer costs 20 meV per III-V pair more than a zinc-blende layer. At a supersaturation of 60 meV per pair the nucleation barrier is 3.07 eV for zinc blende and 3.32 eV for wurtzite. At 150 meV per pair the barriers are 1.23 eV and 1.02 eV, and the order has reversed. Temperature, stacking penalty and edge energies are the same in both cases.

The reversal comes from a competition between area and perimeter. The stacking penalty grows with the number of pairs in the island, whereas the saving in edge energy grows with its square root. A high supersaturation makes the critical island small, so the edge counts for more. The barriers cross at

$$\Delta\mu_0=\frac{\psi}{1-r^2},\qquad 0<r<1, \tag{1}$$

where $\Delta\mu$ is the supersaturation per pair, $\psi>0$ the stacking penalty per pair and $r$ the ratio of the wurtzite to the zinc-blende effective edge energy. Equation (1) compares barriers. Nucleation rates also contain a prefactor. When both structures have the same number of nucleation sites, it moves the crossing only slightly in this example, as derived below.

## Energy of an island

A nanowire grows under a liquid droplet, one layer at a time. Each layer starts as an island of $n$ pairs, one layer high, on the top facet. The island sits either in the zinc-blende stacking position (index Z) or in the wurtzite position (index W).

Let $A_1$ be the facet area per pair and $h$ the layer height. The island area is $A=nA_1$. For a fixed shape the perimeter is $P=c\sqrt{A}$, with $c$ a pure number. A regular hexagon of side $s$ has $P=6s$ and $A=(3\sqrt3/2)s^2$, so $c=3.722$.

Moving one pair from the droplet to the crystal releases $\Delta\mu$. In the wurtzite position $\psi$ must be paid back. The net driving energies per pair are therefore

$$D_Z=\Delta\mu,\qquad D_W=\Delta\mu-\psi. \tag{2}$$

The edge is a wall of area $Ph$. With an effective energy $\Gamma$ per unit wall area it costs $Ph\Gamma$. The island energy relative to the bare facet is

$$G(n)=-nD+b\sqrt n,\qquad b=c\,h\,\Gamma\sqrt{A_1}. \tag{3}$$

The word "effective" covers two things. First, $\Gamma$ is the change in energy when the edge is made, including any droplet surface that the edge replaces. Second, it is an average over the perimeter. Suppose that a fraction $x$ of the perimeter lies at the line where solid, liquid and vapour meet, with edge energy $\Gamma^{T}$, and that the rest faces the liquid with an energy $\Gamma^{L}$ common to both structures. Then

$$r=\frac{(1-x)\Gamma^L+x\Gamma^T_W}{(1-x)\Gamma^L+x\Gamma^T_Z}. \tag{4}$$

In this case $r<1$ requires $x>0$ and $\Gamma_W^T<\Gamma_Z^T$. An island in the interior of the facet has $x=0$ and $r=1$, and then wurtzite has no edge advantage to set against its penalty. If zinc blende has a cheaper place to nucleate than wurtzite does, its $b_Z$ must be taken at that cheaper place.

The model assumes that both values of $\Gamma$ are positive and independent of $n$ and $\Delta\mu$, that the two islands have the same shape, and that $\Delta\mu$ stays constant while the critical island forms. With equal shapes, $b_W=rb_Z$. If the shapes differ, the derivation holds with $r$ replaced by

$$\frac{b_W}{b_Z}=\frac{c_W\Gamma_W}{c_Z\Gamma_Z}.$$

This matters in practice. A triangle has $c=4.559$. A triangular wurtzite island competing with a hexagonal zinc-blende one at $\Gamma_W/\Gamma_Z=0.85$ has $b_W/b_Z=0.85\times4.559/3.722=1.04$, and the advantage is gone.

## The barrier and the threshold

For $D>0$, treat $n$ as continuous and set the derivative of (3) to zero:

$$-D+\frac{b}{2\sqrt{n^*}}=0
\quad\Rightarrow\quad \sqrt{n^*}=\frac{b}{2D},\qquad n^*=\frac{b^2}{4D^2}. \tag{5}$$

The second derivative, $-b/(4n^{3/2})$, is negative, so this is a maximum. Its height is

$$G^*=-\frac{b^2}{4D}+\frac{b^2}{2D}=\frac{b^2}{4D}. \tag{6}$$

For $D\le0$ the energy rises with $n$ without limit and no island becomes stable. Wurtzite is therefore excluded for $\Delta\mu\le\psi$.

For $\Delta\mu>\psi$, the wurtzite barrier is the lower one when

$$\frac{r^2b_Z^2}{4(\Delta\mu-\psi)}<\frac{b_Z^2}{4\Delta\mu}.$$

Cancel $b_Z^2/4$ and multiply by $\Delta\mu(\Delta\mu-\psi)$, which is positive, so the inequality keeps its direction:

$$r^2\Delta\mu<\Delta\mu-\psi
\quad\Leftrightarrow\quad (1-r^2)\Delta\mu>\psi. \tag{7}$$

For $r<1$, division by the positive number $1-r^2$ gives $\Delta\mu>\Delta\mu_0$. Every step can be reversed, and $\Delta\mu_0>\psi$ holds automatically, so the condition is both necessary and sufficient for the lower barrier. For $r\ge1$ the left side of (7) is zero or negative and the inequality cannot be met at any supersaturation.

The square in $r^2$ arises because the barrier is quadratic in the edge energy. Neither the size of the edge energy nor the temperature appears explicitly in the threshold. They decide how high the barriers are when they cross.

Two limits help to judge an input. As $r\to0$ the threshold tends to $\psi$, the supersaturation that must be exceeded for wurtzite to grow at all. As $r\to1$, $1-r^2\approx2(1-r)$, so $\Delta\mu_0\approx\psi/[2(1-r)]$ and the threshold diverges.

The units of $\psi$ and $\Delta\mu$ must refer to the same amount of material. A penalty $\gamma$ per facet area is converted by $\psi=\gamma A_1$. A supersaturation $g_v$ per crystal volume is converted by $\Delta\mu=g_vA_1h$.

As a check on (7), the energies of explicit hexagons were maximised numerically over their size for $r=0.60$, 0.75, 0.85 and 0.93, with $\psi=20$ meV. The crossing of the two maxima agreed with (1) to within one part in a million.

## More supersaturation is not always better

Define the barrier advantage of wurtzite, for $\Delta\mu>\psi$, as

$$a(\Delta\mu)=G_Z^*-G_W^*=\frac{b_Z^2}{4}\left[\frac1{\Delta\mu}-\frac{r^2}{\Delta\mu-\psi}\right]. \tag{8}$$

Its derivative is

$$\frac{da}{d\Delta\mu}=\frac{b_Z^2}{4}\left[\frac{r^2}{(\Delta\mu-\psi)^2}-\frac1{\Delta\mu^2}\right]=n_W^*-n_Z^*, \tag{9}$$

where the last form follows from (5). Raising $\Delta\mu$ lowers each barrier in proportion to the number of pairs in its critical island. Wurtzite gains as long as its critical island is the larger one.

The derivative vanishes when $\Delta\mu-\psi=r\Delta\mu$; the positive root is taken because both driving energies are positive. Hence

$$\Delta\mu_{\rm peak}=\frac{\psi}{1-r}. \tag{10}$$

Inserting $\Delta\mu-\psi=r\Delta\mu$ into (8) turns the bracket into $(1-r)/\Delta\mu=(1-r)^2/\psi$, so that

$$a_{\rm peak}=\frac{b_Z^2(1-r)^2}{4\psi}. \tag{11}$$

The derivative is positive below $\Delta\mu_{\rm peak}$ and negative above it. At large $\Delta\mu$ the advantage falls as $b_Z^2(1-r^2)/(4\Delta\mu)$: it stays positive but fades. Equation (11) therefore caps the barrier advantage for given material parameters. If $a_{\rm peak}$ is well below $kT$, the barriers do not favour wurtzite strongly at any supersaturation, even above the threshold. Zinc blende can still be strongly favoured below it, because $G_W^*$ diverges as $\Delta\mu\to\psi$.

## From barriers to rates

Let islands grow and shrink by one pair at a time. Let $p_n$ be the population of islands of size $n$ per available site, $\beta_n$ the attachment frequency and $\alpha_n$ the detachment frequency. In the steady state the same net flux $J$ passes through every size:

$$J=\beta_np_n-\alpha_{n+1}p_{n+1}.$$

The equilibrium populations $c_n=e^{-G(n)/kT}$ carry no flux, so $\beta_nc_n=\alpha_{n+1}c_{n+1}$. Dividing the flux equation by $\beta_nc_n$ gives

$$\frac{J}{\beta_nc_n}=\frac{p_n}{c_n}-\frac{p_{n+1}}{c_{n+1}}. \tag{12}$$

Sum over $n$ from 1 upwards. The right side telescopes. Small islands are in equilibrium, so $p_1/c_1=1$. Large islands are carried away by growth, so $p_n/c_n\to0$. Attachment takes place along the perimeter, so $\beta_n\propto\sqrt n$. With $J$ measured in units of $\beta_1$, assumed equal for both structures,

$$\frac1J=\sum_{n=1}^{\infty}\frac{e^{G(n)/kT}}{\sqrt n}. \tag{13}$$

For $D\le0$ the sum diverges and $J=0$, in agreement with the exclusion found above.

For $D>0$ replace the sum by an integral from zero, which is accurate when the barrier is many $kT$ and its top spans several sizes. Put $n=s^2$, so that $dn/\sqrt n=2\,ds$, and complete the square:

$$bs-Ds^2=G^*-D\left(s-\frac{b}{2D}\right)^2.$$

With $u=\sqrt{D/kT}\,(s-b/2D)$ the lower limit $s=0$ becomes $u=-b/(2\sqrt{DkT})=-\sqrt g$, where $g=G^*/kT$. Then

$$\frac1J=2e^{g}\sqrt{\frac{kT}{D}}\int_{-\sqrt g}^{\infty}e^{-u^2}du
=e^{g}\sqrt{\frac{\pi kT}{D}}\,\bigl(1+\operatorname{erf}\sqrt g\bigr),$$

and therefore

$$J=\sqrt{\frac{D}{\pi kT}}\;\frac{e^{-g}}{1+\operatorname{erf}\sqrt g}. \tag{14}$$

At the barrier threshold $g$ is the same for both structures, while

$$D_W=\frac{\psi}{1-r^2}-\psi=\frac{r^2\psi}{1-r^2}=r^2D_Z.$$

Everything in (14) cancels from the ratio except $\sqrt D$:

$$\left.\frac{J_W}{J_Z}\right|_{\Delta\mu_0}=r. \tag{15}$$

Equal barriers thus still leave wurtzite slower. Between $\psi$ and $\Delta\mu_0$ it has the smaller $D$ and a $g$ at least as large. Since (14) rises with $D$ and falls with $g$, $J_W<J_Z$ there too. Within the continuum rate (14), exceeding $\Delta\mu_0$ is necessary for wurtzite to be faster, but it is not quite sufficient.

The shift $\delta$ of the crossing follows by expanding the logarithm of the rate ratio about $\Delta\mu_0$. Keeping the slope of the barriers and neglecting the much weaker slope of the prefactor,

$$\ln r+\frac{(n_W^*-n_Z^*)\,\delta}{kT}\approx0
\quad\Rightarrow\quad \delta\approx\frac{kT\ln(1/r)}{n_W^*-n_Z^*}, \tag{16}$$

with the critical sizes taken at $\Delta\mu_0$. If zinc blende has $M$ times as many nucleation sites as wurtzite, $\ln(1/r)$ becomes $\ln(M/r)$. The expansion is valid while $\delta$ is small compared with $\Delta\mu_0-\psi$. For large $M$ it fails, and the crossing can disappear altogether, because the barrier advantage of wurtzite has a maximum, derived in (11).

## Worked example

The inputs are round: lattice constant 0.565 nm, $\psi=20$ meV per pair, $\Gamma_Z=1.90$ eV/nm², $r=0.85$ and $T=820$ K, for which $kT=70.7$ meV. On the close-packed facet $A_1=0.1382$ nm² and $h=0.3262$ nm. For hexagonal islands

$$b_Z=3.722\times0.3262\times1.90\times\sqrt{0.1382}=0.858\ {\rm eV},$$

and $b_W=0.85\,b_Z=0.729$ eV. The threshold is

$$\Delta\mu_0=\frac{20}{1-0.7225}=72.1\ {\rm meV\ per\ pair}.$$

This is $1.02\,kT$. For an ideal dilute solution of arsenic at fixed gallium activity, it corresponds to an arsenic concentration $e^{1.02}\approx2.8$ times the equilibrium value.

At the threshold both barriers are 2.55 eV, or $36\,kT$. At 150 meV the zinc-blende barrier is

$$G_Z^*=\frac{0.858^2}{4\times0.150}=1.23\ {\rm eV}\approx17\,kT.$$

The Boltzmann factor for zinc-blende nucleation at the threshold is thus only about $e^{-19}$ times its value at 150 meV. With these parameters, a wire that nucleates readily at 150 meV would hardly nucleate at the point where the preference changes.

| $\Delta\mu$ (meV) | $G_Z^*$, $G_W^*$ (eV) | $a/kT$ | $n_Z^*$, $n_W^*$ |
|---|---|---|---|
| 60 | 3.07, 3.32 | −3.6 | 51, 83 |
| 150 | 1.23, 1.02 | 2.9 | 8.2, 7.9 |
| 250 | 0.74, 0.58 | 2.2 | 2.9, 2.5 |

The peak lies at $20/0.15=133$ meV, with an advantage of 0.207 eV or $2.9\,kT$. The table shows the change of sign required by (9): below the peak the wurtzite critical island is the larger, above it the smaller. From 150 to 250 meV the advantage falls.

For the rate correction, (5) and (6) give $n_Z^*=G_Z^*/\Delta\mu_0=2.552/0.0721=35.4$ at the threshold, and $n_W^*=n_Z^*/r^2=49.0$. Equation (16) yields $\delta\approx70.7\times0.1625/13.6=0.84$ meV. Solving $J_W=J_Z$ with (14) places the crossing at 72.9 meV, a shift of 0.86 meV.

## Layer statistics

Suppose that $\Delta\mu$ stays constant until an island nucleates, and that this island covers the facet before another appears. The two structures then compete as independent random events with constant rates, and the probability of a wurtzite layer is

$$p=\frac{J_W}{J_W+J_Z}. \tag{17}$$

At 150 meV the error functions are practically 1. The rate ratio is $\sqrt{130/150}\;e^{2.89}\approx16.7$, which gives $p=0.943$.

If successive layers are independent, a run that starts with a wurtzite layer has length $k$ with probability $p^{k-1}(1-p)$. Its mean length is

$$\sum_{k\ge1}k\,p^{k-1}(1-p)=\frac1{1-p}=1+\frac{J_W}{J_Z}. \tag{18}$$

Here this is 17.7 layers, or 5.8 nm. With these parameters, passing the threshold by a factor of two therefore does not produce a long, fault-free wurtzite wire. For long segments the relevant quantity is $a/kT$, which (11) caps in the continuum model. At fixed $\psi$ and $T$ the cap is raised by a larger $b_Z$ or a smaller $r$; a larger $b_Z$ also raises both barriers and slows nucleation.

## What the continuum leaves out

Critical islands of a few pairs are not smooth hexagons. To size this effect, compact islands were built pair by pair on a triangular lattice, with an edge energy proportional to the number $B_n$ of broken neighbour bonds. A complete hexagon has $n=3m^2+3m+1$ pairs and $B_n=12m+6$, so $B_n/\sqrt n\to12/\sqrt3=\sqrt{48}$ for large $m$. The edge energy $bB_n/\sqrt{48}$ therefore joins the continuum form for large islands.

Inserted into the sum (13), these islands have equal rates at 71.6 meV, 1.3 meV below the continuum rate crossing. This is also 0.5 meV below $\Delta\mu_0$, so the strict necessity proved for (14) does not carry over to lattice islands. A scan from 60 to 130 meV in steps of 1 meV showed a single change of preference. At 150 meV the lattice islands give $p=0.956$ instead of 0.943. The difference looks small, but by (18) it lengthens the mean run from about 18 to about 23 layers. These islands keep one compact shape per size and leave out the entropy of alternative shapes, so they size only part of the effect of discreteness. Run lengths should be treated as estimates.

The continuum fails altogether when the critical island approaches one pair. From (5), $n_Z^*=1$ at $\Delta\mu=b_Z/2=429$ meV. The values at 250 meV, with fewer than three pairs, already show a trend rather than a reliable barrier.

The droplet also loses arsenic as the island forms. A hemisphere of radius 20 nm with 50 atoms per nm³, 1% of them arsenic, holds $N=8378$ arsenic atoms. For a dilute solution at fixed gallium activity, removing $n_W^*=7.9$ of them lowers $\Delta\mu$ by

$$-kT\ln\left(1-\frac{n_W^*}{N}\right)\approx70.7\times\frac{7.9}{8378}=0.07\ {\rm meV}.$$

This is negligible at 150 meV. Near the threshold the critical islands hold 35 to 49 pairs, and the loss raises the rate crossing by about $kT(n_W^*+n_Z^*)/2N\approx0.4$ meV. Since $N$ scales as the cube of the radius, the shift reaches about 3 meV for a radius of 10 nm, if no arsenic arrives meanwhile. A full layer on a facet of the same radius, however, needs 9091 pairs, more than the droplet holds. Arsenic must arrive while the layer spreads, and $\Delta\mu$ can change greatly between one nucleation and the next. The value to compare with the threshold (1) is the one at the moment of nucleation, not an average over the growth cycle.

## Use for real wires

The penalty, temperature and radius lie in the rough regime of gold-catalysed GaAs wires: a penalty of order 10 meV per pair, growth at some 700 to 900 K and radii of tens of nanometres. The edge energies are illustrative inputs, not measured values. The model takes $r$ as a fixed input, but in a real wire it can change. When the droplet changes its volume or contact angle, the energy of an edge at the triple line can change, and so can the place where islands form. With $\psi$ held at 20 meV, $r=0.80$ gives a threshold of 56 meV and $r=0.90$ gives 105 meV. This spread is far larger than the corrections from the prefactor and from lattice discreteness, which are about 1 meV at $r=0.85$.

The sensitivity follows by differentiating (1) at fixed $\psi$:

$$\frac{d\Delta\mu_0}{dr}=\frac{2\psi r}{(1-r^2)^2}. \tag{19}$$

At $r=0.85$ an error of 0.01 in $r$ moves the threshold by $2\times20\times0.85\times0.01/0.2775^2=4.4$ meV. With equal numbers of nucleation sites the prefactor moves the crossing by only about 1 meV, so the edge energies deserve more effort. Unequal site numbers must be included: in this example, twice as many sites for zinc blende raise the rate crossing by about 4 meV, as much as an error of 0.01 in $r$, and for $M$ above about 17 the crossing disappears. A facet of radius 20 nm has 9091 sites against about 315 along its rim, a ratio near 29. If zinc-blende islands with the same $b_Z$ could form anywhere on the facet while wurtzite formed only at the rim, zinc blende would be faster at every supersaturation in the continuum model. A change of growth conditions that raises $\Delta\mu$ makes the barriers more favourable to wurtzite in this model if $r$, $\psi$, $b_Z$ and the temperature stay fixed and $\Delta\mu$ remains below $\psi/(1-r)$. If the same change alters the contact angle, $r$ must be evaluated again before the threshold is applied. Interactions between layers beyond the single penalty $\psi$ are also left out; they would make the penalty depend on the layers beneath, so that successive layers would no longer be independent, as (18) assumes. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
lattice constant           0.565 nm
area per pair              0.1382 nm2
layer height               0.3262 nm
stacking penalty psi       20.0 meV/pair
edge energy Z              1.90 eV/nm2
edge ratio r               0.85
temperature                820 K
thermal energy kT          70.66 meV
edge coefficient b_Z       0.8578 eV
edge coefficient b_W       0.7291 eV
barrier threshold          72.07 meV/pair
threshold over kT          1.020
barrier at threshold       2.552 eV
at delta_mu = 60 meV/pair:
  barrier Z, W             3.066, 3.322 eV
  advantage of W           -0.257 eV = -3.63 kT
  critical size Z, W       51.1, 83.1 pairs
at delta_mu = 150 meV/pair:
  barrier Z, W             1.226, 1.022 eV
  advantage of W           0.204 eV = 2.89 kT
  critical size Z, W       8.2, 7.9 pairs
at delta_mu = 250 meV/pair:
  barrier Z, W             0.736, 0.578 eV
  advantage of W           0.158 eV = 2.24 kT
  critical size Z, W       2.9, 2.5 pairs
peak advantage at          133.3 meV/pair
peak advantage             0.207 eV = 2.93 kT
rate ratio W/Z, threshold  0.850
equal-rate delta_mu        72.93 meV/pair
same, lattice islands      71.58 meV/pair
lattice crossings 60-130   1 (count, range in meV)
W probability, 150 meV     0.943
same, lattice islands      0.956
mean run of W layers       17.7 layers = 5.8 nm
threshold for r = 0.80     55.6 meV/pair
threshold for r = 0.90     105.3 meV/pair
one-pair critical Z at     429 meV/pair
facet, droplet radius      20 nm
droplet atom density       50 per nm3
arsenic fraction           0.01
arsenic atoms in droplet   8378
pairs in a full layer      9091
delta_mu loss, critical W  0.066 meV/pair
```
